# Moisture, charge balance and the first copper oxidation in SiO2 cells

**Q:** I have a copper electrode, a silicon dioxide film and a platinum electrode. The oxide was deposited without copper in it. When I make the copper positive, it should oxidise and send ions into the film. Why should it matter whether the film is moist?

**A:** Start with where the charges go. At the copper electrode

$$\mathrm{Cu \to Cu^{2+} + 2e^-}.$$

The ion enters the oxide and leaves two electrons on the copper. At fixed voltage, these pass through the external circuit to the platinum as the ion crosses the film. If nothing there accepts them, they stay on its surface as capacitor charge.

Count everything per electrode area. Let $Q_{ox}$ be the ionic charge that has entered from the copper, and $Q_{red}$ the magnitude of the electronic charge consumed by reduction at the platinum. Reduction changes the film charge by $-Q_{red}$, either by putting negative ions into the film or by removing positive ones. With no charge trapped from other sources,

$$Q_{film}=Q_{ox}-Q_{red}.$$

Divide by the elapsed time $t$:

$$\frac{Q_{ox}}{t}-\frac{Q_{red}}{t}=\frac{Q_{film}}{t}.$$

If $Q_{film}$ is bounded, the right side tends to zero at long times, and the mean oxidation and reduction rates become equal. Sustained oxidation therefore needs a counter-reaction. A limited, capacitive amount does not.

**Q:** What bounds the film charge?

**A:** Its own electric field. Let $x$ run from copper at $0$ to platinum at $d$, and let $V>0$ be the potential drop in that direction. For charge density $\rho$ and permittivity $\varepsilon$, Gauss's law gives

$$E(x)=E(0)+\frac1\varepsilon\int_0^x\rho(x')\,dx'.$$

Integrate over the film. A charge at $x'$ raises the field everywhere beyond it, over a length $d-x'$, so

$$V=\int_0^d E\,dx=E(0)d+\frac1\varepsilon\int_0^d\rho(x')(d-x')\,dx'.$$

With total charge $Q=\int\rho\,dx$ and mean position $\bar x=\int x\rho\,dx/Q$, the last integral is $Q(d-\bar x)$. Hence

$$E(0)=\frac Vd-\frac{Q}{\varepsilon}\left(1-\frac{\bar x}{d}\right),$$

$$E(d)=E(0)+\frac Q\varepsilon=\frac Vd+\frac{Q\bar x}{\varepsilon d}.$$

Positive ions weaken the field at the copper and strengthen it at the platinum.

I tested these formulas on an uneven charge profile, $\rho=2\times10^5\,[0.2+e^{-((x/d-0.7)/0.12)^2}]$ C/m³, with 2 V across 30 nm and relative permittivity 3.9. A finite-difference solution of Poisson's equation gives 0.382 MV/cm at the copper and 1.099 MV/cm at the platinum. The formulas give the same values.

**Q:** So when does dry oxidation stop?

**A:** Take the drift limit, in which the field moves the ions and diffusion is neglected. Injection then stops when $E(0)=0$. Requiring $E(0)\ge0$, and writing $C=\varepsilon/d$ for the capacitance per area, gives

$$Q\left(1-\frac{\bar x}{d}\right)\le CV.$$

Ions near the copper are limited to about $CV$. Ions that have crossed the film block injection less. Suppose the platinum does not discharge them and they cannot come closer than $a$. Then $\bar x\le d-a$, so $1-\bar x/d\ge a/d$, and

$$Q\le CV\,\frac da=\frac{\varepsilon V}{a}.$$

There is also a dielectric limit. Because $E(0)\ge0$, we have $E(d)\ge Q/\varepsilon$. If the oxide can support no field above $E_b$, then

$$Q\le\varepsilon E_b.$$

The smaller bound applies. However, a breakdown field measured on a thick film is only a rough guide when the ions are piled within a fraction of a nanometre of the platinum, because the high field then spans very little voltage. In that case the blocking bound is the safer limit.

**Q:** Does the oxidation really stop, or does it just become slow?

**A:** In this model it slows towards the bound. Once most ions are piled near the platinum with charge $Q_p$, they take up a voltage $Q_pa/\varepsilon$. The rest of the film has $V_{eff}=V-Q_pa/\varepsilon$ to drive new ions. For $a\ll d$, the current across it is nearly the steady space-charge-limited current for that voltage.

To find that current, let the ions have mobility $\mu$. Combine $J=\mu\rho E$ with $dE/dx=\rho/\varepsilon$:

$$E\frac{dE}{dx}=\frac{J}{\varepsilon\mu}.$$

With $E(0)=0$, integration gives $E^2=2Jx/(\varepsilon\mu)$. The voltage is then

$$V=\int_0^dE\,dx=\frac23\sqrt{\frac{2J}{\varepsilon\mu}}\,d^{3/2}.$$

Squaring gives $V^2=8Jd^3/(9\varepsilon\mu)$, and therefore

$$J=\frac{9\varepsilon\mu V^2}{8d^3}.$$

Now use $V_{eff}$ for the pile. Define $u=Q_pa/(\varepsilon V)$ and measure time as $\tau=\mu Vt/d^2$. From $dQ_p/dt=J$,

$$\frac{du}{d\tau}=\frac{9a}{8d}(1-u)^2,\qquad u=1-\frac{1}{1+9a\tau/(8d)}.$$

The approach is algebraic, not exponential. For $a/d=0.025$ and $\tau=200$, $9a\tau/(8d)=5.625$, so $u=0.849$. The bound is $40\,CV$, which makes the estimated pile $34.0\,CV$. A time-dependent drift calculation on 20 cells gives a total oxidised charge of $34.9\,CV$, still below the bound. The two numbers need not agree exactly, because the estimate leaves out ions in transit and the grid is coarse.

**Q:** Why can't the platinum simply reduce the copper ions that arrive? That would be a counter-reaction without water.

**A:** It can. Charge balance does not single out water. But two features make copper plating a poor explanation for the initial filling of the film.

First, plating must wait for ions to cross. Let the leading ions be at $x_f$, with $E(0)=0$ behind them. The field at the front is $Q/\varepsilon$. At fixed $V$, averaging the total current over the film removes the displacement term:

$$Jd=\int_0^{x_f}\mu\rho E\,dx=\mu\varepsilon\int_0^{x_f}E\frac{dE}{dx}\,dx=\frac{\mu Q^2}{2\varepsilon}.$$

At the copper, $E(0)$ stays zero, so $J=dQ/dt$. The front moves at $dx_f/dt=\mu Q/\varepsilon$. Dividing the two rates gives

$$\frac{dQ}{dx_f}=\frac{Q}{2d}.$$

Unlimited injection first places $Q=CV$ at the copper, so $Q=CV\,e^{x_f/(2d)}$. When the first ions reach platinum, the oxidised charge is $e^{1/2}CV\approx1.65\,CV$. Until then there is no arrived copper to plate.

Second, plating leaves no negative ions behind. In the later steady state, $V=\tfrac23E(d)d$, so the film holds

$$Q=\varepsilon E(d)=\frac32CV.$$

Copper can keep crossing, but the amount in the film at any moment stays small. In a drift calculation with 200 cells and a large but finite ion supply at the electrode, the inventory settles at $1.48\,CV$. The current coefficient is 1.15, against $9/8=1.125$ in the ideal limit. The grid causes this small excess; a finite supply alone would lower the current slightly.

**Q:** Then what does water add?

**A:** It supplies a reducible species at the platinum from the start:

$$\mathrm{2H_2O+2e^-\to H_2+2OH^-}.$$

This reaction has two effects. It consumes the electrons that came round the circuit, and it puts negative ions into the oxide. The hydroxide ions drift towards copper and compensate the copper ions. The overall reaction is

$$\mathrm{Cu+2H_2O\to Cu^{2+}+2OH^-+H_2}.$$

Charge no longer limits the copper content, because each $\mathrm{Cu^{2+}}$ can have two $\mathrm{OH^-}$ partners. In bulk water, all but a very small concentration would form solid hydroxide. Inside an oxide film, some ions may remain separate.

**Q:** Could the ions already present in the water do this without any reduction?

**A:** No. If the whole 30 nm film were filled with water at pH 7, its native $\mathrm{H^+}$ charge would be only about $3\times10^{-5}$ µC/cm², with an equal hydroxide charge. More water can dissociate as the field draws these ions apart, but they always form in pairs and add no net charge. The hydroxide may compensate copper ions, yet the protons remain in the film as positive charge unless the platinum reduces them. Without reduction the net film charge is still $Q_{ox}$, so the dielectric bound still applies to it.

**Q:** What current follows from your picture when water is plentiful?

**A:** Consider a simple limit: unlimited injection at both electrodes, equal mobilities for the two ions, and immediate formation of neutral hydroxide where they meet. By symmetry they meet at $d/2$, and each half has voltage $V/2$. Each half is a space-charge-limited layer, so

$$J=\frac{9\varepsilon\mu(V/2)^2}{8(d/2)^3}=\frac{9\varepsilon\mu V^2}{4d^3}.$$

The 200-cell calculation gives a coefficient of 2.31, against 2.25 in the limit.

With equal mobilities, this is just twice the dry plating current. If the mobilities differ, the fields must still match where the ions meet, so each layer takes a share of the voltage proportional to its thickness. Equal currents then make the thicknesses proportional to the mobilities, and

$$J=\frac{9\varepsilon(\mu_{Cu}+\mu_{OH})V^2}{8d^3}.$$

Very mobile hydroxide could therefore raise the current much more. Whatever the mobility ratio, water permits a reaction before any copper has arrived at platinum, and it allows oxidised copper to accumulate in the film. In this model the accumulated copper is neutral hydroxide at the meeting plane. The field there is $3V/(2d)$, so the free copper ions carry only $\tfrac32CV$, the same as in dry plating.

The contrast with a blocking dry cell is much larger. With the 20-cell grid, voltage, mobility and run time held fixed at the values used before, the wet cell oxidises $555\,CV$, while the dry one reaches $34.9\,CV$. Over the second half of the run, their mean rates are 2.77 and 0.039 in units of $\varepsilon\mu V^2/d^3$. The coarse grid overstates the wet current by roughly a fifth relative to the 2.31 found on the finer grid, which does not affect the contrast.

**Q:** Water must run out eventually.

**A:** Yes, unless the surroundings replace it. Each electron consumes one water molecule. Let $Q_{water}$ be the charge that the available water can accept. When it is exhausted and the last hydroxide has combined, $Q_{red}=Q_{water}$. The remaining net film charge still obeys the blocking bound, so

$$Q_{ox}\le Q_{water}+\frac{\varepsilon V}{a}.$$

In a run with $Q_{water}=100\,CV$ and a blocking bound of $40\,CV$, the oxidised charge reaches $134\,CV$. Water reduction balances $100\,CV$ of this, and capacitive charging accounts for the rest.

**Q:** Put this in units I can compare with my cell.

**A:** Take a 30 nm film with relative permittivity 3.9, 2 V across it, and a chosen mean copper-ion content of 0.1 mol/L. That is $6.02\times10^{19}$ cm⁻³. The charge required is

$$Q_{need}=2e\,c\,d=57.9\ \mathrm{\mu C/cm^2},$$

where $c$ is the number density. Compare it with the dry limits:

- Capacitive charge $CV$: 0.230 µC/cm².
- Inventory with steady plating in the drift limit, $3CV/2$: 0.345 µC/cm².
- Blocking bound for $a=0.25$ nm: 27.6 µC/cm².
- Dielectric bound for a rough $E_b=10$ MV/cm: 3.45 µC/cm².

The required charge is about 250 times $CV$ and 17 times the dielectric bound. If it were uncompensated, Gauss's law would require a field difference of

$$E(d)-E(0)=\frac{Q_{need}}{\varepsilon}\approx168\ \mathrm{MV/cm}$$

between the two sides of the film. The oxide could not support it.

Yet the amount of metal is small: the copper ions correspond to about 0.10 of one close-packed (111) copper layer. The obstacle is their charge, not the amount of copper.

A very thin film is a useful opposite limit. At fixed concentration, $Q_{need}$ is proportional to $d$, whereas $\varepsilon E_b$ does not depend on $d$. The two become equal at

$$d=30\ \mathrm{nm}\times\frac{3.45}{57.9}\approx1.8\ \mathrm{nm}.$$

Below that thickness, this particular dielectric argument no longer excludes 0.1 mol/L of uncompensated ions. The voltage must be lowered too: across 1.8 nm, 2 V alone would give 11 MV/cm, above the assumed breakdown field. The blocking condition must also be satisfied.

**Q:** Is there enough water in an oxide film?

**A:** For a rough moist-film density of $10^{21}$ water molecules per cm³, yes. Two molecules are consumed per copper ion, so the fraction used is

$$\frac{2\times6.02\times10^{19}}{10^{21}}\approx0.12.$$

A much denser or drier oxide could run short. With the same copper target and no resupply, the film needs at least $1.2\times10^{20}$ water molecules per cm³ if water reduction is to balance all the charge and no water is returned by copper hydroxide turning into oxide.

**Q:** Does the presence of water guarantee that the reaction will run?

**A:** No. The bias must also pay its free-energy cost. Write electrode potentials as $U$, to distinguish them from fields. For copper,

$$U_{Cu}=U_{Cu}^0+\frac{kT}{2e}\ln a_{Cu}.$$

Water reduction and proton reduction have the same equilibrium potential, because $\mathrm{H^+}$ and $\mathrm{OH^-}$ are linked by the equilibrium of water. With water activity one and hydrogen pressure $p_{H_2}$ in bar,

$$U_w=-\frac{kT}{e}\ln(10)\,\mathrm{pH}-\frac{kT}{2e}\ln p_{H_2}.$$

Moving two electrons from copper to platinum costs free energy $2e(U_{Cu}-U_w)$, while the source supplies $2eV_{app}$. Here $V_{app}$ is the applied voltage. The least value is therefore

$$V_{min}=U_{Cu}^0+\frac{kT}{2e}\ln a_{Cu}+\frac{kT}{e}\ln(10)\,\mathrm{pH}+\frac{kT}{2e}\ln p_{H_2}.$$

Take $U_{Cu}^0\approx0.34$ V at 298 K. For initial values $a_{Cu}=10^{-6}$, pH 7 and $p_{H_2}=10^{-6}$ bar, $U_{Cu}=0.16$ V and $U_w=-0.24$ V, so $V_{min}\approx0.40$ V. Accumulating products raises this voltage at first. With all products at unit activity, which means pH 14, it would be about 1.17 V. That is only a reference state: solid copper hydroxide would form earlier, and making it with hydrogen at 1 bar needs about 0.6 V.

The standard value can be checked for consistency against related tabulated data, the molar formation free energies $G$ of $\mathrm{Cu^{2+}}$, $\mathrm{OH^-}$ and water, whose values are in the program. The formation free energies of copper metal and hydrogen gas are zero, so

$$\Delta G=G_{\mathrm{Cu^{2+}}}+2G_{\mathrm{OH^-}}-2G_{\mathrm{H_2O}}.$$

Dividing by the charge of two moles of electrons again gives 1.17 V.

These are minimum voltages for equilibrium chemistry. Reaction overpotentials and ion transport require more. Bulk-water activities are also an uncertain guide inside a nanoscale oxide.

**Q:** My sample was exposed to air. Might oxygen be doing the work instead?

**A:** It might. In neutral or alkaline moisture,

$$\mathrm{O_2+2H_2O+4e^-\to4OH^-}.$$

This also consumes electrons and supplies hydroxide. With the oxygen pressure $p_{O_2}$ in bar, its equilibrium potential is

$$U_{O_2}=U_{O_2}^0-\frac{kT}{e}\ln(10)\,\mathrm{pH}+\frac{kT}{4e}\ln p_{O_2},$$

where $U_{O_2}^0\approx1.2$ V. At 0.2 bar oxygen and pH 7 this is about 0.8 V. With the same initial copper activity, the least voltage $U_{Cu}-U_{O_2}$ is about −0.6 V. The negative sign means that no applied bias is needed thermodynamically. Oxygen reduction is then more favourable than hydrogen formation, although its rate may be limited by kinetics or oxygen supply.

So a moisture effect alone does not identify water reduction. You would need to control oxygen separately, or detect hydrogen.

**Q:** Could electrons entering the oxide neutralise the copper ions?

**A:** Electrons that cross to the copper electrode add to the measured current, but they leave no compensating charge. Electrons caught in the film do compensate ions. A rough trap density of $10^{19}$ cm⁻³, completely filled, gives 4.8 µC/cm². The dielectric bound applies to the net charge, so with these traps the ionic charge is at most $3.45+4.81\approx8.3$ µC/cm². This is still well below 57.9 µC/cm². Full compensation would need about twelve times that trap density.

Direct injection over a clean platinum–oxide interface is also weak. For a 4.7 eV barrier and an effective mass of 0.42 electron masses, the exponential tunnelling factor is only about $10^{-20}$ even at 10 MV/cm, and it is far smaller at the mean field of 0.67 MV/cm. At the mean field the 2 V drop is less than the barrier height, so the triangular-barrier exponent in the check's output is not accurate there; it shows only that tunnelling is negligible. Defects can provide much easier paths, so this factor does not describe leakage through a defective film. Nor does it describe ions close to the platinum: with the same barrier and mass, the factor is about 0.03 over 0.25 nm and about $10^{-6}$ over 1 nm. Electrons can reach such ions and reduce them, so a fully blocking platinum electrode is an idealisation.

**Q:** How close is this to a real memory cell?

**A:** The thickness, voltage and materials are in the range of research Cu/SiO₂/Pt cells, and the permittivity is that of dense silica. The copper content is a chosen target, while the water density is a rough value that depends strongly on deposition and storage. Real cells break the assumption that the applied voltage equals the electrostatic drop across the film. A rough Cu/Pt contact voltage of 1 V adds to the 2 V bias and raises the blocking bound from 27.6 to 41.4 µC/cm², still below the target. Diffusion, left out of the drift limit, can hold extra ions against the copper and reverse the field there. At 0.1 mol/L this layer can carry about 0.4 µC/cm², more than $CV$, which roughly doubles the steady plating inventory. But even if the field reached $E_b$ at both faces, pointing out of the film, Gauss's law would limit the net charge to $2\varepsilon E_b\approx6.9$ µC/cm², still far below the target. If a very thin layer at the platinum can stand more than $E_b$, the blocking bound of 41.4 µC/cm² remains as the limit on the piled charge. Heating to 358 K raises the concentration terms in the initial $V_{min}$ by about 12 mV if the pH stays at 7. Neutral water at that temperature has a pH near 6.25, which turns the shift into a fall of about 40 mV. Changes in the standard potential are not included.

Real transport is also uneven. Pores may collect water, ion hopping may depend strongly on field, and hydroxide may block a path. The planar current formulas should therefore not be used to predict a switching time. The charge balance survives these complications, provided that every reaction and trapped charge is counted.

**Q:** What would distinguish the explanations experimentally?

**A:** Keep the film, electrode area and voltage sweep fixed, exclude oxygen, and vary the water content. If water reduction is the main counter-reaction, the oxidised copper retained in the film, counting hydroxide as well as free ions, should be able to exceed the dry space-charge limit, and hydrogen should appear in proportion: one molecule per $\mathrm{Cu^{2+}}$ ion, or half as much for any copper present as $\mathrm{Cu^+}$. The total current alone is not enough, because it includes electronic leakage. Copper plated as metal must be counted separately, because it carries no net charge. If copper ions accumulate equally well in a dry film, look for another reduction reaction or for trapped negative charge.

The program contains the inputs for these estimates, and its output lists further digits.

## Computed values

```
Film thickness: 30 nm
Relative permittivity: 3.9
Film voltage: 2 V
Temperature: 298.15 K
Chosen Cu2+ content: 0.1 mol/L
Cu2+ number density: 6.022e+19 cm^-3
Mean applied field: 0.6667 MV/cm
Poisson test, field at Cu: 0.38204 MV/cm
Formula, field at Cu: 0.38204 MV/cm
Poisson test, field at Pt: 1.09904 MV/cm
Formula, field at Pt: 1.09904 MV/cm
Capacitive charge CV: 0.2302 uC/cm2
Dry plating inventory 3CV/2: 0.3453 uC/cm2
Closest approach a: 0.25 nm
Blocked charge bound eps V/a: 27.63 uC/cm2
Rough breakdown field: 10 MV/cm
Breakdown charge bound: 3.453 uC/cm2
Charge of chosen Cu2+ content: 57.89 uC/cm2
Required charge / CV: 251.5
Field step if uncompensated: 167.6 MV/cm
Required Cu, fraction of (111) layer: 0.1022
Blocked bound, fraction of (111) layer: 0.04878
Rough water density in film: 1e+21 cm^-3
Fraction of film water consumed: 0.1204
Transport run time: 200 d^2/(mu V)
Transport pile distance a/d: 0.025
Transport blocked bound: 40 CV
Dry blocked oxidised charge: 34.91 CV
Wet oxidised charge: 554.7 CV
Dry mean rate, second half: 0.03931 eps mu V^2/d^3
Wet mean rate, second half: 2.769 eps mu V^2/d^3
Finite water supply as charge: 100 CV
Oxidised charge with finite water: 134 CV
Dry plating current (theory 9/8): 1.146 eps mu V^2/d^3
Dry plating inventory (theory 3/2): 1.484 CV
Wet current (theory 9/4): 2.314 eps mu V^2/d^3
Rough standard Cu2+/Cu potential: 0.34 V
Initial Cu2+ activity, pH, H2 in bar: 1e-06, 7, 1e-06
Initial Cu potential: 0.1625 V
Initial water-reduction potential: -0.2366 V
Least initial voltage with water: 0.3992 V
Least standard voltage with water: 1.168 V
Standard voltage from formation energies: 1.168 V
Least initial voltage with O2 at 0.2 bar: -0.643 V
Rough Cu/Pt contact voltage: 1 V
Blocked bound with contact voltage: 41.44 uC/cm2
Rough electron trap density: 1e+19 cm^-3
Largest trapped electron charge: 4.807 uC/cm2
Native H+ charge at pH 7: 2.895e-05 uC/cm2
Tunnel barrier and mass: 4.7 eV, 0.42 m_e
log10 tunnel factor at mean field: -293.8
log10 tunnel factor at breakdown: -19.59
Hot operating temperature: 358.15 K
Shift of concentration terms when hot: 11.91 mV
```
